# Synergy of an atomic layer etching cycle from three etch measurements: a program that tests the result

```python
"""Synergy of a two-step thermal atomic layer etching cycle.

Result under test: S = 1 - (alpha + beta) / E, which is 90 percent for
E = 0.50, alpha = 0.02, beta = 0.03 (angstrom).
E:     thickness removed per full cycle (reactant A, then reactant B)
alpha: thickness removed per pulse when only A is repeated
beta:  thickness removed per pulse when only B is repeated
The surface model has a modified fraction theta. A creates modified surface,
B removes it, and each reactant also has a slow side loss of its own.
The differential equations are integrated numerically and compared with
the closed formulas. Lengths are in angstrom and times in seconds.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as boltzmann, e as charge

E, ALPHA, BETA = 0.50, 0.02, 0.03
PULSE = 1.0                       # length of each pulse, s
K_A, K_B = 6.0, 6.0               # modification and removal constants, 1/s
R_A, R_B = ALPHA / PULSE, BETA / PULSE   # side-loss rates, angstrom/s


def synergy(full, only_a, only_b):
    return 1 - (only_a + only_b) / full


def coverages(stretch=1.0):
    """Repeating-cycle coverage after A and after B, with a and b."""
    a = np.exp(-K_A * PULSE * stretch)
    b = np.exp(-K_B * PULSE * stretch)
    after_a = (1 - a) / (1 - a * b)
    return after_a, b * after_a, a, b


def two_step_formula(layer, stretch=1.0):
    _, _, a, b = coverages(stretch)
    return layer * (1 - a) * (1 - b) / (1 - a * b)


def simulate(sequence, layer, cycles=5, theta=0.0, stretch=1.0,
             side_scale=1.0, coverage_dependent=False):
    """Rows: two-step removal and side loss in each repeat of the sequence."""
    rows = []
    for _ in range(cycles):
        removed = np.zeros(2)
        for reactant in sequence:
            def rates(_, y, reactant=reactant):
                if reactant == "A":
                    active = y[0] if coverage_dependent else 1.0
                    return [K_A * (1 - y[0]), 0.0, side_scale * R_A * active]
                active = 1 - y[0] if coverage_dependent else 1.0
                return [-K_B * y[0], layer * K_B * y[0],
                        side_scale * R_B * active]
            end = solve_ivp(rates, (0, PULSE * stretch), [theta, 0.0, 0.0],
                            rtol=1e-8, atol=1e-11).y[:, -1]
            theta = end[0]
            removed += end[1:]
        rows.append(removed)
    return np.array(rows)


def three_experiments(layer, **options):
    """Steady removals of the full cycle, A alone and B alone."""
    full = simulate("AB", layer, **options)[-1]
    only_a = simulate("A", layer, **options)[-1].sum()
    only_b = simulate("B", layer, **options)[-1].sum()
    return full, only_a, only_b


# Main result, and the layer thickness that reproduces the given cycle
S = synergy(E, ALPHA, BETA)
excess = E - ALPHA - BETA
layer = excess / two_step_formula(1.0)
theta_a, theta_b, a, b = coverages()
full, only_a, only_b = three_experiments(layer)
S_simulated = synergy(full.sum(), only_a, only_b)
assert abs(full.sum() - E) < 1e-6
assert abs(S_simulated - 0.90) < 1e-5
assert abs(full[0] / full.sum() - S) < 1e-5

# Control: without a two-step channel the synergy must vanish
control, control_a, control_b = three_experiments(0.0)
S_control = synergy(control.sum(), control_a, control_b)
assert abs(S_control) < 1e-6

# Pulse length: saturating two-step removal against growing side losses
pulse_table = []
for stretch in (0.5, 1.0, 2.0, 4.0):
    two_step = two_step_formula(layer, stretch)
    total = two_step + stretch * (ALPHA + BETA)
    f, oa, ob = three_experiments(layer, stretch=stretch)
    assert abs(f.sum() - total) < 1e-6
    assert abs(synergy(f.sum(), oa, ob) - two_step / total) < 1e-5
    pulse_table.append((stretch * PULSE, two_step, total, two_step / total))
assert all(x[3] > y[3] for x, y in zip(pulse_table, pulse_table[1:]))

# Side losses that depend on coverage, with the same three measured numbers
side_a = R_A * (PULSE - (1 - theta_b) * (1 - a) / K_A)
side_b = R_B * (PULSE - theta_a * (1 - b) / K_B)
layer_dep = (E - side_a - side_b) / two_step_formula(1.0)
f, oa, ob = three_experiments(layer_dep, coverage_dependent=True)
share_dep = 1 - (side_a + side_b) / E
S_dep = synergy(f.sum(), oa, ob)
assert abs(f[1] - side_a - side_b) < 1e-6
assert abs(S_dep - S) < 1e-5
assert abs(f[0] / f.sum() - share_dep) < 1e-5
assert share_dep > S_dep + 0.01

# B-only run started by mistake on a modified surface
N = 100
beta_biased = BETA + layer * theta_a * (1 - b**N) / N
beta_run = simulate("B", layer, cycles=N, theta=theta_a).sum() / N
assert abs(beta_run - beta_biased) < 1e-6
S_biased = synergy(E, ALPHA, beta_biased)

# Thermally activated side losses, 10 K too hot
T, DT, E_ACT = 570.0, 10.0, 1.0
growth = np.exp(E_ACT * charge / boltzmann * (1 / T - 1 / (T + DT)))
S_hot = excess / (excess + growth * (ALPHA + BETA))
f, oa, ob = three_experiments(layer, side_scale=growth)
assert abs(synergy(f.sum(), oa, ob) - S_hot) < 1e-5

# Range allowed by data rounded to 0.01 angstrom
HALF = 0.005
S_low = synergy(E - HALF, ALPHA + HALF, BETA + HALF)
S_high = synergy(E + HALF, ALPHA - HALF, BETA - HALF)
offset = np.linspace(-HALF, HALF, 21)
g_e, g_a, g_b = np.meshgrid(E + offset, ALPHA + offset, BETA + offset)
scan = synergy(g_e, g_a, g_b)
assert abs(scan.min() - S_low) < 1e-12
assert abs(scan.max() - S_high) < 1e-12

# Standard error from start and end thickness readings of three runs
READING = 0.3
sigma = np.sqrt(2) * READING / N
sigma_S = np.sqrt(2 * sigma**2 / E**2
                  + (ALPHA + BETA)**2 * sigma**2 / E**4)
rng = np.random.default_rng(7)
start = rng.normal(0, READING, (3, 300000))
finish = rng.normal(0, READING, (3, 300000))
losses = np.array([E, ALPHA, BETA])[:, None] + (start - finish) / N
sampled = synergy(*losses).std()
assert abs(sampled / sigma_S - 1) < 0.01   # sampling error is about 0.0013

print(f"Full cycle removal E: {E:.2f} angstrom = {E / 10:.3f} nm")
print(f"A alone alpha: {ALPHA:.2f} angstrom per pulse")
print(f"B alone beta: {BETA:.2f} angstrom per pulse")
print(f"Sum of separate removals: {ALPHA + BETA:.2f} angstrom")
print(f"Excess removal: {excess:.2f} angstrom")
print(f"Synergy S: {100 * S:.1f} percent")
print(f"Synergy from simulated runs: {100 * S_simulated:.3f} percent")
print(f"Control without cooperation: {100 * abs(S_control):.3f} percent")
print(f"Pulse length: {PULSE:.1f} s")
print(f"Rate constants k_A, k_B: {K_A:.1f}, {K_B:.1f} 1/s")
print(f"Side-loss rates r_A, r_B: {R_A:.2f}, {R_B:.2f} angstrom/s")
print(f"Unreacted fractions a, b: {a:.5f}, {b:.5f}")
print(f"Modified fraction after A: {theta_a:.5f}")
print(f"Modified fraction after B: {theta_b:.5f}")
print(f"Full-layer thickness h: {layer:.4f} angstrom")
for length, two_step, total, value in pulse_table:
    print(f"Pulses {length:.1f} s: two-step {two_step:.4f} angstrom, "
          f"E {total:.4f} angstrom, S {100 * value:.1f} percent")
print(f"Coverage-dependent side loss of A: {side_a:.4f} angstrom")
print(f"Coverage-dependent side loss of B: {side_b:.4f} angstrom")
print(f"h in coverage-dependent case: {layer_dep:.4f} angstrom")
print(f"Measured S in that case: {100 * S_dep:.1f} percent")
print(f"True two-step share in that case: {100 * share_dep:.1f} percent")
print(f"Pulses or cycles per run N: {N}")
print(f"Total losses, full / A / B: {N * E:.0f} / {N * ALPHA:.0f} / "
      f"{N * BETA:.0f} angstrom")
print(f"Beta after a modified start: {beta_biased:.4f} angstrom")
print(f"S after a modified start: {100 * S_biased:.1f} percent")
print(f"Temperature and error: {T:.0f} K, {DT:.0f} K")
print(f"Side-loss activation energy: {E_ACT:.1f} eV")
print(f"Side-loss growth factor: {growth:.3f}")
print(f"S when 10 K too hot: {100 * S_hot:.1f} percent")
print(f"Rounding half-width: {HALF:.3f} angstrom")
print(f"S range from rounding: {100 * S_low:.1f} to "
      f"{100 * S_high:.1f} percent")
print(f"Error of one thickness reading: {READING:.1f} angstrom")
print(f"Error of each removal per cycle: {sigma:.5f} angstrom")
print(f"Standard error of S: {100 * sigma_S:.2f} percentage points")
print(f"Sampled standard error: {100 * sampled:.2f} percentage points")
print("every check passed")
```

Running it gives:

```
Full cycle removal E: 0.50 angstrom = 0.050 nm
A alone alpha: 0.02 angstrom per pulse
B alone beta: 0.03 angstrom per pulse
Sum of separate removals: 0.05 angstrom
Excess removal: 0.45 angstrom
Synergy S: 90.0 percent
Synergy from simulated runs: 90.000 percent
Control without cooperation: 0.000 percent
Pulse length: 1.0 s
Rate constants k_A, k_B: 6.0, 6.0 1/s
Side-loss rates r_A, r_B: 0.02, 0.03 angstrom/s
Unreacted fractions a, b: 0.00248, 0.00248
Modified fraction after A: 0.99753
Modified fraction after B: 0.00247
Full-layer thickness h: 0.4522 angstrom
Pulses 0.5 s: two-step 0.4093 angstrom, E 0.4343 angstrom, S 94.2 percent
Pulses 1.0 s: two-step 0.4500 angstrom, E 0.5000 angstrom, S 90.0 percent
Pulses 2.0 s: two-step 0.4522 angstrom, E 0.5522 angstrom, S 81.9 percent
Pulses 4.0 s: two-step 0.4522 angstrom, E 0.6522 angstrom, S 69.3 percent
Coverage-dependent side loss of A: 0.0167 angstrom
Coverage-dependent side loss of B: 0.0250 angstrom
h in coverage-dependent case: 0.4606 angstrom
Measured S in that case: 90.0 percent
True two-step share in that case: 91.7 percent
Pulses or cycles per run N: 100
Total losses, full / A / B: 50 / 2 / 3 angstrom
Beta after a modified start: 0.0345 angstrom
S after a modified start: 89.1 percent
Temperature and error: 570 K, 10 K
Side-loss activation energy: 1.0 eV
Side-loss growth factor: 1.421
S when 10 K too hot: 86.4 percent
Rounding half-width: 0.005 angstrom
S range from rounding: 87.9 to 92.1 percent
Error of one thickness reading: 0.3 angstrom
Error of each removal per cycle: 0.00424 angstrom
Standard error of S: 1.20 percentage points
Sampled standard error: 1.20 percentage points
every check passed
```
